# Chromium loss from a chromia-lined duct: exponential saturation and flow-proportional loss: verification in Python

```python
"""Chromium loss from a chromia-lined duct.

Result under test: with volume flow Q, wetted perimeter P, length L, constant
mass-transfer coefficient k and wall vapour concentration c_s,
    c(x) = c_s [1 - exp(-k P x / Q)],   loss M = Q c_s [1 - exp(-N)],  N = k P L / Q,
so M -> Q c_s (proportional to flow) for N >> 1 and M -> k P L c_s for N << 1.
c is the flow-averaged concentration of CrO2(OH)2, one Cr atom per molecule.
Calculations are in SI units; printed values carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import hyp1f1, jn_zeros

# ---------- inputs: round geometry, rough typical material values ----------
bore, length = 0.02, 0.50                # m
temperature = 1123.0                     # K
pressure = 760 * const.torr              # Pa
p_sat = 1.5e-4 * const.torr              # Pa, CrO2(OH)2 over chromia, rough
p_water = 23 * const.torr                # Pa
p_oxygen = 0.21 * (pressure - p_water)   # Pa
diffusivity = 1.2e-4                     # m2/s, vapour in hot air, rough
viscosity = 4.5e-5                       # Pa s, hot air, rough
thermal_diffusivity = 2.0e-4             # m2/s, hot air, rough
enthalpy = 5.0e4                         # J per mol of vapour, rough
gas_molar_mass = 0.029                   # kg/mol
cr_molar_mass, oxide_molar_mass = 51.996e-3, 151.99e-3   # kg/mol
oxide_density = 5200.0                   # kg/m3, rough
flows_slm = [1, 2, 5, 10, 20, 50]        # standard litres/min (273.15 K, 1 atm)

perimeter, area = np.pi * bore, np.pi * bore**2 / 4
c_sat = p_sat / (const.R * temperature)


def molar_flow(slm):
    return slm * 1e-3 / 60 * const.atm / (const.R * const.zero_Celsius)


def hot_flow(slm):
    return molar_flow(slm) * const.R * temperature / pressure


# ---------- radial diffusion problem: origin of k and entrance effect ----------
def radial_modes(parabolic, cells=800):
    """Decay rates and weights of the flow-averaged deficit.

    The axial variable is s = pi D x / Q; the slowest rate is Sh = k d / D.
    """
    h = 1 / cells
    face = np.linspace(0, 1, cells + 1)
    primitive = face**2 - face**4 / 2 if parabolic else face**2 / 2
    weight = np.diff(primitive)
    link = face[1:-1] / h
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 / h
    root = np.sqrt(weight)
    rates, vectors = eigh_tridiagonal(diagonal / weight,
                                      -link / (root[:-1] * root[1:]))
    return rates, (vectors.T @ root)**2 / weight.sum()


rates, weights = radial_modes(True)
sherwood = rates[0]
sherwood_flat = radial_modes(False)[0][0]
root_lam = brentq(lambda q: hyp1f1(0.5 - q / 4, 1, q), 2.0, 3.5)
assert abs(sherwood / (root_lam**2 / 2) - 1) < 1e-4
assert abs(sherwood_flat / jn_zeros(0, 1)[0]**2 - 1) < 1e-4
assert abs(weights.sum() - 1) < 1e-9


def radial_saturation(s):
    return 1 - np.sum(weights * np.exp(-rates * s))


def local_sherwood(s):
    decay = weights * np.exp(-rates * s)
    return np.sum(rates * decay) / np.sum(decay)


k = sherwood * diffusivity / bore
conductance = k * perimeter


# ---------- closed forms ----------
def units_of_transfer(flow, duct=length):
    return conductance * duct / flow


def loss_formula(flow, duct=length):
    return -flow * c_sat * np.expm1(-units_of_transfer(flow, duct))


def exponent_formula(n):
    return 1 - n / np.expm1(n)


# ---------- independent road: integrate the slice balance, sum the wall flux ----------
def integrate_duct(flow, duct, kp=lambda x: conductance):
    sol = solve_ivp(lambda x, f: kp(x) * (1 - f) / flow, (0, duct), [0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12, dense_output=True)
    x = np.linspace(0, duct, 4001)
    saturation = sol.sol(x)[0]
    flux_per_length = np.array([kp(z) for z in x]) * (1 - saturation) * c_sat
    return x, saturation, flux_per_length, simpson(flux_per_length, x=x)


for slm in flows_slm:
    flow = hot_flow(slm)
    x, saturation, _, loss = integrate_duct(flow, length)
    expected = 1 - np.exp(-x * conductance / flow)
    assert np.max(np.abs(saturation - expected)) < 1e-6
    assert abs(loss / loss_formula(flow) - 1) < 1e-6
    up = integrate_duct(flow * 1.01, length)[3]
    down = integrate_duct(flow / 1.01, length)[3]
    slope = np.log(up / down) / (2 * np.log(1.01))
    assert abs(slope - exponent_formula(units_of_transfer(flow))) < 1e-4

flow_1 = hot_flow(1)
decay_length = flow_1 / conductance

# doubling the flow: long duct doubles the loss, short duct leaves it unchanged
long_duct, short_duct = 30 * decay_length, 0.01 * decay_length
long_ratio = (integrate_duct(2 * flow_1, long_duct)[3]
              / integrate_duct(flow_1, long_duct)[3])
short_ratio = (integrate_duct(2 * flow_1, short_duct)[3]
               / integrate_duct(flow_1, short_duct)[3])
assert abs(long_ratio - 2) < 1e-5
assert abs(short_ratio - 1) < 5e-3

# mean position of the loss equals the decay length and moves with the flow
for factor in (1, 2):
    x, _, flux, loss = integrate_duct(factor * flow_1, 60 * decay_length)
    centre = simpson(x * flux, x=x) / loss
    assert abs(centre / (factor * decay_length) - 1) < 1e-5

# molar form of the long-duct loss, against the integrated balance
long_loss = integrate_duct(flow_1, long_duct)[3]
assert abs(long_loss / (molar_flow(1) * p_sat / pressure) - 1) < 1e-6


# coefficient that varies along the duct
def varying(x):
    return conductance * (1 + 2 * np.exp(-x / 0.03))


flow_10 = hot_flow(10)
n_varying = quad(varying, 0, length)[0] / flow_10
varying_loss = integrate_duct(flow_10, length, varying)[3]
assert abs(varying_loss / (flow_10 * c_sat * (1 - np.exp(-n_varying))) - 1) < 1e-6


# finite surface reaction rate: interface value found from equality of two fluxes
def slow_surface_saturation(flow, k_surface):
    def slope(x, f):
        wall = brentq(lambda w: k_surface * (1 - w) - k * (w - f[0]), -1, 2,
                      xtol=1e-13)
        return [k * perimeter * (wall - f[0]) / flow]
    return solve_ivp(slope, (0, length), [0.0], rtol=1e-8, atol=1e-10).y[0, -1]


for ratio in (0.5, 1.0):
    k_series = 1 / (1 / k + 1 / (ratio * k))
    predicted = 1 - np.exp(-k_series * perimeter * length / flow_10)
    assert abs(slow_surface_saturation(flow_10, ratio * k) - predicted) < 1e-6
slow_exit = slow_surface_saturation(flow_1, k)

# largest flow for which the proportional law holds to one per cent
flow_limit = conductance * length / np.log(100)
slm_limit = flow_limit / flow_1
limit_loss = integrate_duct(flow_limit, length)[3]
assert abs(limit_loss / (flow_limit * c_sat) - 0.99) < 1e-6


# ---------- axial diffusion: boundary-value problem by finite volumes ----------
def axial_profile(flow, cells=4000):
    speed, h = flow / area, length / cells
    exchange = conductance / area
    bands = np.zeros((3, cells))
    bands[0, 1:] = speed / 2 - diffusivity / h
    bands[1] = 2 * diffusivity / h + h * exchange
    bands[1, 0] = bands[1, -1] = speed / 2 + diffusivity / h + h * exchange
    bands[2, :-1] = -(speed / 2 + diffusivity / h)
    profile = solve_banded((1, 1), bands, np.full(cells, h * exchange))
    return (np.arange(cells) + 0.5) * h, profile


x_axial, f_axial = axial_profile(flow_1)
i, j = 800, 1600
axial_length = ((x_axial[j] - x_axial[i])
                / np.log((1 - f_axial[i]) / (1 - f_axial[j])))
speed_1 = flow_1 / area
root_s = ((-speed_1 + np.sqrt(speed_1**2 + 4 * diffusivity * conductance / area))
          / (2 * diffusivity))
assert abs(axial_length * root_s - 1) < 1e-4
assert abs(f_axial[-1] - 1) < 1e-3        # long-duct limit survives

# ---------- entrance region of laminar flow ----------
s_short = 2e-4
short_exponent = 1 - (np.log(radial_saturation(s_short * 1.05)
                             / radial_saturation(s_short / 1.05))
                      / (2 * np.log(1.05)))
assert abs(short_exponent - 1 / 3) < 0.02
s_entry = brentq(lambda s: local_sherwood(s) / sherwood - 1.05, 1e-3, 2.0)
for slm in flows_slm:
    s = np.pi * diffusivity * length / hot_flow(slm)
    assert radial_saturation(s) > 1 - np.exp(-sherwood * s)

# ---------- other neglected effects ----------
gas_density = pressure * gas_molar_mass / (const.R * temperature)


def reynolds(slm):
    return gas_density * hot_flow(slm) / area * bore / viscosity


assert reynolds(flows_slm[-1]) < 2000     # laminar throughout
pressure_drop = 128 * viscosity * length * hot_flow(50) / (np.pi * bore**4)
hotter = np.exp(enthalpy / const.R * (1 / temperature - 1 / (temperature + 10)))
depletion = 1 - (1 - p_sat / p_water) * (1 - 0.75 * p_sat / p_oxygen)**0.75
heating_length = flow_1 / (np.pi * sherwood * thermal_diffusivity)
inlet_flux = k * c_sat
recession = inlet_flux * oxide_molar_mass / 2 / oxide_density
to_ug_h = cr_molar_mass * 1e9 * 3600

# ---------- report ----------
print(f"bore {bore*100:.1f} cm, length {length*100:.0f} cm")
print(f"temperature {temperature:.0f} K")
print(f"total pressure {pressure/const.torr:.0f} Torr")
print(f"water vapour pressure {p_water/const.torr:.0f} Torr")
print(f"oxygen pressure {p_oxygen/const.torr:.0f} Torr")
print(f"saturation pressure (rough input) {p_sat/const.torr:.2e} Torr")
print(f"vapour diffusivity (rough input) {diffusivity*1e4:.2f} cm2/s")
print(f"viscosity (rough input) {viscosity:.1e} Pa s")
print(f"thermal diffusivity (rough input) {thermal_diffusivity*1e4:.1f} cm2/s")
print(f"reaction enthalpy (rough input) {enthalpy/1000:.0f} kJ/mol")
print(f"chromia density (rough input) {oxide_density/1000:.1f} g/cm3")
print(f"saturation concentration c_s {c_sat*1e-6:.3e} mol/cm3")
print(f"Sherwood number, parabolic profile {sherwood:.3f}")
print(f"Sherwood number, flat profile {sherwood_flat:.3f}")
print(f"mass-transfer coefficient k {k*100:.3f} cm/s")
print(f"hot volume flow at 1 slm {flow_1*1e6:.2f} cm3/s")
print(f"mean gas speed at 1 slm {speed_1*100:.1f} cm/s")
print(f"decay length at 1 slm {decay_length*100:.2f} cm")
print("table: flow slm | decay length cm | N | exit saturation % |"
      " Cr loss ug/h | Q c_s ug/h | exponent | loss with entrance ug/h")
for slm in flows_slm:
    flow = hot_flow(slm)
    n = units_of_transfer(flow)
    entrance = radial_saturation(np.pi * diffusivity * length / flow)
    print(f"{slm:3d} | {flow/conductance*100:7.2f} | {n:6.3f} |"
          f" {-100*np.expm1(-n):7.3f} | {loss_formula(flow)*to_ug_h:6.1f} |"
          f" {flow*c_sat*to_ug_h:7.1f} | {exponent_formula(n):.3f} |"
          f" {flow*c_sat*entrance*to_ug_h:6.1f}")
print(f"short-duct plateau k P L c_s {conductance*length*c_sat*to_ug_h:.1f} ug/h")
print(f"largest flow for 1 % proportionality {slm_limit:.2f} slm")
print(f"N at that flow {np.log(100):.3f}")
print(f"loss ratio on doubling flow, N from 30 to 15: {long_ratio:.5f}")
print(f"loss ratio on doubling flow, N from 0.01 to 0.005: {short_ratio:.4f}")
print(f"inlet Cr flux {inlet_flux*to_ug_h*1e-4:.3f} ug/(cm2 h)")
print(f"inlet chromia recession {recession*3600*1e9:.2f} nm/h")
print(f"inlet chromia recession in 1000 h {recession*3.6e6*1e6:.2f} um")
print(f"entrance: k within 5 % of constant after {s_entry*sherwood:.3f} decay lengths")
print(f"entrance: weight of slowest mode {weights[0]:.3f}")
print(f"entrance: flow exponent of very short laminar duct (wall at saturation) {short_exponent:.3f}")
print(f"axial diffusion (plug flow): decay length at 1 slm longer by"
      f" {100*(axial_length/decay_length-1):.2f} %")
print(f"slow surface (k_r = k, k held constant): exit saturation at 1 slm {100*slow_exit:.2f} %")
print(f"wall 10 K hotter: saturation pressure up by {100*(hotter-1):.1f} %")
print(f"e-folding length of gas-wall temperature difference at 1 slm (hot-gas properties) {heating_length*100:.2f} cm")
for slm in (1, 50):
    print(f"Reynolds number at {slm} slm {reynolds(slm):.0f}; velocity profile"
          f" develops over about {0.05*reynolds(slm)*bore*100:.0f} cm (rough rule)")
print(f"pressure drop at 50 slm {pressure_drop/const.torr:.3f} Torr")
print(f"fall of saturation pressure by water and oxygen use {depletion:.1e} (fraction)")
print("all assertions hold")
```

Output:

```
bore 2.0 cm, length 50 cm
temperature 1123 K
total pressure 760 Torr
water vapour pressure 23 Torr
oxygen pressure 155 Torr
saturation pressure (rough input) 1.50e-04 Torr
vapour diffusivity (rough input) 1.20 cm2/s
viscosity (rough input) 4.5e-05 Pa s
thermal diffusivity (rough input) 2.0 cm2/s
reaction enthalpy (rough input) 50 kJ/mol
chromia density (rough input) 5.2 g/cm3
saturation concentration c_s 2.142e-12 mol/cm3
Sherwood number, parabolic profile 3.657
Sherwood number, flat profile 5.783
mass-transfer coefficient k 2.194 cm/s
hot volume flow at 1 slm 68.52 cm3/s
mean gas speed at 1 slm 21.8 cm/s
decay length at 1 slm 4.97 cm
table: flow slm | decay length cm | N | exit saturation % | Cr loss ug/h | Q c_s ug/h | exponent | loss with entrance ug/h
  1 |    4.97 | 10.059 |  99.996 |   27.5 |    27.5 | 1.000 |   27.5
  2 |    9.94 |  5.030 |  99.346 |   54.6 |    54.9 | 0.967 |   54.6
  5 |   24.85 |  2.012 |  86.626 |  119.0 |   137.4 | 0.689 |  122.3
 10 |   49.70 |  1.006 |  63.430 |  174.3 |   274.7 | 0.420 |  192.4
 20 |   99.41 |  0.503 |  39.527 |  217.2 |   549.4 | 0.230 |  274.8
 50 |  248.52 |  0.201 |  18.224 |  250.3 |  1373.6 | 0.097 |  412.3
short-duct plateau k P L c_s 276.3 ug/h
largest flow for 1 % proportionality 2.18 slm
N at that flow 4.605
loss ratio on doubling flow, N from 30 to 15: 2.00000
loss ratio on doubling flow, N from 0.01 to 0.005: 1.0025
inlet Cr flux 0.880 ug/(cm2 h)
inlet chromia recession 2.47 nm/h
inlet chromia recession in 1000 h 2.47 um
entrance: k within 5 % of constant after 0.490 decay lengths
entrance: weight of slowest mode 0.819
entrance: flow exponent of very short laminar duct (wall at saturation) 0.343
axial diffusion (plug flow): decay length at 1 slm longer by 1.10 %
slow surface (k_r = k, k held constant): exit saturation at 1 slm 99.35 %
wall 10 K hotter: saturation pressure up by 4.8 %
e-folding length of gas-wall temperature difference at 1 slm (hot-gas properties) 2.98 cm
Reynolds number at 1 slm 31; velocity profile develops over about 3 cm (rough rule)
Reynolds number at 50 slm 1525; velocity profile develops over about 153 cm (rough rule)
pressure drop at 50 slm 0.147 Torr
fall of saturation pressure by water and oxygen use 7.1e-06 (fraction)
all assertions hold
```
